# Why classical orbits describe keV implant collisions, and where they fail

## Definitions and conventions

Two distinguishable particles without internal structure, of reduced mass $\mu$ and relative energy $E$, scatter elastically from the screened repulsion

$$V(r)=\frac{Z}{r}\,e^{-r/a},\qquad Z>0,$$

where $Z$ is the product of the two charges and $a$ the screening length. Hartree atomic units are used, so $\hbar=1$. The wave number is $k=\sqrt{2\mu E}$, the relative speed is $k/\mu$, and $\eta=\mu Z/k$ measures the strength of the interaction. All angles are centre-of-mass angles. $\Theta(b)$ is the classical deflection at impact parameter $b$, and $\theta$ is the angle of observation.

The model leaves out electronic excitation, exchange of identical particles, neighbouring atoms and the long-range attraction (polarisation) between a real ion and atom. Its single exponential also falls off faster at large $r$ than the screening of a typical real atom. The numbers belong to round parameters in the range of a light-ion implant: $\mu=10000$ (5.5 u), $E=40$ hartree (1.09 keV), $Z=100$ and $a=0.25$ bohr. They give $k=894.4$ bohr$^{-1}$, $ka=224$ and $\eta=1118$.

The wavelength, 0.0070 bohr, is far shorter than $a$. This alone does not make the scattering classical. What matters is the phase that the potential adds to the wave at the impact parameter concerned.

## The orbit inside the partial waves

A plane wave is $\sum_l(2l+1)i^l j_l(kr)P_l(\cos\theta)$. At large $r$ each $j_l$ is half the difference of an outgoing and an incoming wave, divided by $ikr$. The potential can only multiply the outgoing part by a phase factor $S_l=e^{2i\delta_l}$. The added outgoing wave is $f\,e^{ikr}/r$, with

$$f(\theta)=\frac{1}{2ik}\sum_l(2l+1)(S_l-1)P_l(\cos\theta),\qquad \frac{d\sigma}{d\Omega}=|f|^2 .$$

In the WKB approximation, with $\lambda=l+\tfrac12=kb$, the phase shift is the difference between two radial actions:

$$\delta=\lim_{R\to\infty}\left[\int_{r_0}^{R}\!\sqrt{k^2-2\mu V-\frac{\lambda^2}{r^2}}\,dr-\int_{\lambda/k}^{R}\!\sqrt{k^2-\frac{\lambda^2}{r^2}}\,dr\right].$$

Differentiate with respect to $\lambda$. The moving lower limits contribute nothing, because the integrands vanish there. In the free term put $w=\lambda/(kr)$; its derivative becomes $+\int_0^1dw/\sqrt{1-w^2}=\pi/2$. Since $2\mu V/k^2=V/E$,

$$2\frac{d\delta}{d\lambda}=\pi-2b\int_{r_0}^\infty\frac{dr}{r^2\sqrt{1-V/E-b^2/r^2}} .$$

On a classical orbit the angular momentum is $kb$ and the radial momentum is $k\sqrt{1-V/E-b^2/r^2}$. Hence $d\varphi/dr=b/(r^2\sqrt{1-V/E-b^2/r^2})$. The orbit turns through twice the integral of this, and the deflection is $\pi$ minus that angle. The right-hand side is therefore $\Theta(b)$, and neighbouring partial waves carry the orbit in their relative phase:

$$\frac{S_{l+1}}{S_l}\simeq e^{i\Theta(b)},\qquad b=\frac{l+1}{k}.$$

This was tested with phases from the radial Schrödinger equation, which make no use of WKB. Over all waves up to $l=4024$ the two sides differ by at most $1.9\times10^{-7}$.

## From the sum to the classical cross section

Away from $\theta=0$ the term $-1$ drops out, because $\sum_l(2l+1)P_l$ is concentrated in the forward direction. For $\lambda\sin\theta\gg1$,

$$P_l\simeq\sqrt{\frac{2}{\pi\lambda\sin\theta}}\;\frac{e^{i(\lambda\theta-\pi/4)}+e^{-i(\lambda\theta-\pi/4)}}{2}.$$

Replace the sum by an integral over $\lambda$. The total phase is $2\delta\pm\lambda\theta$, with derivative $\Theta\pm\theta$. For this repulsion $\Theta$ falls steadily from $\pi$ to 0 as $b$ grows, so one stationary point exists, at $\Theta(b)=\theta$, and it belongs to the lower sign. The Gaussian integral around it has modulus $\sqrt{2\pi/|d\Theta/d\lambda|}$. Collecting factors,

$$|f|\simeq\frac{1}{2k}\,2\lambda\,\sqrt{\frac{2}{\pi\lambda\sin\theta}}\;\frac12\sqrt{\frac{2\pi}{|d\Theta/d\lambda|}}=\frac1k\sqrt{\frac{\lambda}{\sin\theta\,|d\Theta/d\lambda|}} .$$

Now square, and use $\lambda=kb$ and $d\Theta/d\lambda=(1/k)\,d\Theta/db$:

$$\frac{d\sigma}{d\Omega}\simeq\frac{b}{\sin\theta\,|d\Theta/db|}.$$

This is the classical result, obtained by equating the ring area $2\pi b\,db$ to $d\sigma$ and dividing by $2\pi\sin\theta\,d\theta$. A single orbit contributes, so no second orbit interferes with it.

The waves that build the orbit fill a strip around the stationary point. As its width take the distance $\Delta\lambda$ from that point at which the phase has departed from its stationary value by $\tfrac12$. From $\tfrac12|d\Theta/d\lambda|(\Delta\lambda)^2=\tfrac12$ and $\Delta b=\Delta\lambda/k$,

$$\Delta b=\left(k\left|\frac{d\Theta}{db}\right|\right)^{-1/2}.$$

This derivation of the classical formula needs $\Delta b$ to be small compared with the length over which the deflection changes. At $90^\circ$ the orbit has $b=0.272$ bohr, the strip is 0.016 bohr wide and $|2\delta|=408$ rad. Diffraction is present, but it only blurs the impact parameter by about 6 percent, and quantum and classical cross sections agree to all printed digits, at 0.05865 bohr$^2$/sr.

## The edge of the potential

Small angles come from large $b$, where $V\ll E$. To first order in $V$ the radial action gives

$$2\delta=-\frac{2\mu}{k}\int_b^\infty\frac{V\,dr}{\sqrt{1-b^2/r^2}}=-\frac{2\mu}{k}\int_0^\infty V\,dz,\qquad z=\sqrt{r^2-b^2}.$$

This is minus the potential integrated along a straight line and divided by the speed. With $z=b\sinh t$ and $r=b\cosh t$ one has $dz/r=dt$, so that

$$2\delta=-2\eta\int_0^\infty e^{-(b/a)\cosh t}\,dt=-2\eta K_0(b/a),$$

where $K_0$ is the modified Bessel function. Since $K_0'=-K_1$, the deflection is

$$\Theta=\frac1k\frac{d(2\delta)}{db}=\frac{2\eta}{ka}K_1(b/a)=\frac{|2\delta|}{ks},\qquad s=a\,\frac{K_0(b/a)}{K_1(b/a)} .$$

The length $s$ is the local decay length of the phase. It changes slowly with $b$ and will be evaluated at the edge radius defined below, where $s=0.235$ bohr. Define the reduced angle

$$X=ks\theta .$$

At a stationary point near the edge $X\simeq|2\delta|$. Because $\Theta$ also decays as $e^{-b/s}$, $|d\Theta/db|\simeq\theta/s$, and the strip width becomes $\Delta b=(k\theta/s)^{-1/2}=s/\sqrt X$. The strip is thus narrow compared with $s$ only if

$$|2\delta(b)|=X\gg1 .$$

This is the precise sense of "the action is large". It is a condition on each impact parameter, not on the collision as a whole. The head-on wave has $|2\delta|=969$ rad, but the phase decays to zero with growing $b$, so there is an outer zone where it falls through 1. The corresponding angle is

$$\theta_d=\frac{1}{ks}=\frac{1}{894.4\times0.2348}=4.76\times10^{-3}\ \text{rad}=0.273^\circ .$$

There the computed orbit has $b=1.74$ bohr, $|2\delta|=0.999$ rad and $\Delta b=0.234$ bohr, so the strip is as wide as the edge itself.

## How the classical result fails

For small angles $P_l\simeq J_0(\lambda\theta)$, and the sum becomes

$$f=-ik\int_0^\infty b\,J_0(k\theta b)\left(e^{-iu}-1\right)db,\qquad u=|2\delta|\simeq A\,e^{-b/s}.$$

Consider first $k\theta b\gg1$ with $b\gg s$. Then $J_0(x)\simeq(2\pi x)^{-1/2}\left[e^{i(x-\pi/4)}+e^{-i(x-\pi/4)}\right]$, and the slowly varying factor $\sqrt b$ may be held at its value on the edge. What remains is

$$I_\pm=\int e^{\pm ik\theta b}\left(e^{-iu}-1\right)db .$$

Use $b=s\ln(A/u)$ and $db=-s\,du/u$. Since $A$ is large, the upper limit of $u$ is moved to infinity, which discards a contribution from the interior that does not belong to the edge:

$$I_\pm=sA^{\pm iX}\int_0^\infty u^{p-1}\left(e^{-iu}-1\right)du,\qquad p=\mp iX .$$

For $-1<\mathrm{Re}\,p<0$ integrate by parts. The boundary terms vanish, leaving $(i/p)\int_0^\infty u^pe^{-iu}du$. Turning the path to $u=-iy$ gives $(i/p)\,e^{-i\pi(p+1)/2}\,\Gamma(p+1)$, and since $i\,e^{-i\pi/2}=1$,

$$\int_0^\infty u^{p-1}\left(e^{-iu}-1\right)du=\Gamma(p)\,e^{-i\pi p/2}.$$

Continued to $p=\mp iX$, the exponential is $e^{\mp\pi X/2}$. The two gamma functions have equal modulus, so

$$\left|\frac{I_+}{I_-}\right|=e^{-\pi X}.$$

$I_-$ contains the classical orbit and comes from the near side of the scatterer. $I_+$ comes from the far side, for which a repulsive potential offers no orbit; it is a purely diffracted wave.

With $|\Gamma(iX)|^2=\pi/(X\sinh\pi X)$,

$$|I_-|^2=\frac{\pi s^2e^{\pi X}}{X\sinh\pi X}=\frac{2\pi s^2}{X}\,\frac{1}{1-e^{-2\pi X}} .$$

The squared prefactor is $k^2b^2/(2\pi k\theta b)=kb/(2\pi\theta)$. For large $X$ the product is $kbs^2/(\theta X)=bs/\theta^2$, which is the classical cross section with $|d\Theta/db|=\theta/s$. Adding the far-side wave with relative phase $\chi$ gives the quantum/classical ratio

$$\mathcal R=\frac{\left|1+e^{-\pi X}e^{i\chi}\right|^2}{1-e^{-2\pi X}} .$$

Its extremes, at $e^{i\chi}=\pm1$, are $(1\pm e^{-\pi X})/(1\mp e^{-\pi X})$. To leading order in $s/b$ the ratio therefore oscillates between $\tanh(\pi X/2)$ and $\coth(\pi X/2)$.

The full partial-wave sum gives these ratios:

| $\theta$ (deg) | $X$ | quantum/classical |
|---|---|---|
| 0.0082 | 0.03 | 0.092 |
| 0.0273 | 0.10 | 0.980 |
| 0.0818 | 0.30 | 2.138 |
| 0.2728 | 1.00 | 0.984 |
| 0.8185 | 3.00 | 0.9987 |
| 5.0 | 18.3 | 0.9999 |

At $X=0.3$ the upper limit is $\coth(0.471)=2.28$. The ratio 2.14 lies close to it, so the two waves add there almost in phase. A ratio near 1 at a single angle does not prove classical behaviour: at $X=0.1$ the quantum curve is merely crossing the classical one.

The envelope was tested through the largest value of $|\ln\mathcal R|/\ln\coth(\pi X/2)$ in two ranges of $X$, from 0.45 to 0.85 and from 0.85 to 1.25. It exceeds 1 by 16 and 18 percent, so the limits are approximate and in these two ranges slightly overstepped. At larger $X$ the envelope shrinks exponentially and soon no longer bounds the ratio. At $X=3$ the deviation from 1, $1.3\times10^{-3}$, is well above the $2e^{-3\pi}=1.6\times10^{-4}$ that the far-side wave allows. Corrections beyond the leading order must dominate there; that they also cause the excess in the two ranges is a plausible conjecture.

At still smaller angles, where $k\theta b\ll1$ over the whole disc that scatters, $J_0$ tends to 1 and $f$ to a constant. The quantum cross section levels off at $2.78\times10^6$ bohr$^2$/sr, while the classical one grows roughly as $1/\theta^2$. At $0.0082^\circ$ the classical value is already eleven times too large.

## A finite total cross section

Classically every $b$ gives some deflection, so the total cross section is infinite. In the quantum sum, orthogonality of the $P_l$ and $|e^{-iu}-1|^2=2(1-\cos u)$ give

$$\sigma_{\rm tot}=\frac{\pi}{k^2}\sum_l(2l+1)|S_l-1|^2\simeq4\pi\int_0^\infty b\,(1-\cos u)\,db .$$

Inside the edge $\cos u$ oscillates and averages to zero; outside, $1-\cos u$ vanishes. The integrand thus acts as a step at some radius $b_*$. To locate it, write $b=b_*+sy$ and $u=u_*e^{-y}$. The first correction to $b_*^2/2$ is $b_*s$ times

$$J=\int_0^{u_*}\frac{1-\cos u}{u}\,du-\int_{u_*}^\infty\frac{\cos u}{u}\,du=\gamma+\ln u_* ,$$

where $\gamma$ is Euler's constant. The last step uses the two standard forms of the cosine integral, $\mathrm{Ci}(x)=-\int_x^\infty(\cos u/u)\,du=\gamma+\ln x-\int_0^x[(1-\cos u)/u]\,du$. The correction vanishes if

$$|2\delta(b_*)|=e^{-\gamma}\simeq0.56,\qquad \sigma_{\rm tot}\simeq2\pi b_*^2 ,$$

with a remaining relative error of order $(a/b_*)^2$. Here $b_*=1.873$ bohr, so $2\pi b_*^2=22.05$ bohr$^2$. The partial-wave sum gives 21.74 bohr$^2$, which is 1.4 percent less, against $(a/b_*)^2=1.8$ percent.

## Why stopping does not notice

The energy given to a target atom of mass $M$ at rest is $q^2/2M$, with momentum transfer $q=2k\sin(\theta/2)$. Since $q^2=2k^2(1-\cos\theta)$, the nuclear stopping cross section is $k^2\sigma_{\rm tr}/M$, where $\sigma_{\rm tr}=\int(1-\cos\theta)|f|^2d\Omega$.

Put $c_l=S_l-1$. From $(2l+1)\cos\theta\,P_l=(l+1)P_{l+1}+lP_{l-1}$, only neighbouring waves mix:

$$\int\cos\theta\,|f|^2d\Omega=\frac{\pi}{k^2}\sum_l(l+1)\,2\,\mathrm{Re}(c_lc_{l+1}^*) .$$

The total may be regrouped as $(\pi/k^2)\sum_l(l+1)(|c_l|^2+|c_{l+1}|^2)$, because $(l+1)+l=2l+1$ for each wave. Subtracting leaves $|c_{l+1}-c_l|^2=|S_{l+1}-S_l|^2=4\sin^2(\delta_{l+1}-\delta_l)$, hence

$$\sigma_{\rm tr}=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_{l+1}-\delta_l)\simeq2\pi\int_0^\infty(1-\cos\Theta)\,b\,db .$$

The last form follows from $2(\delta_{l+1}-\delta_l)\simeq\Theta$, $l+1=kb$ and $2\sin^2(\Theta/2)=1-\cos\Theta$. It rests on the phase differences between neighbours; the sum becomes an integral when the deflection changes little from one wave to the next, which holds if both $\eta\gg1$ and $ka\gg1$, as here. It does not need a large phase at every impact parameter, and so it survives at the edge where the differential cross section fails.

Both sides come out as 0.78507 bohr$^2$. The cone $\theta<\theta_d$ holds 56 percent of the total cross section but only about $2\times10^{-5}$ of $\sigma_{\rm tr}$. More than half of the quantum scattering events lie where orbits fail, and they transfer almost no momentum.

## A short wavelength with a small phase

Keep $k$ and $a$, and lower the coupling to $\eta=0.1$, which means $Z=0.0089$. No pair of nuclei has so small a charge product; this formal case serves only to separate the wavelength from the phase. The wavelength is as short as before. At $\theta=1/(ka)=0.256^\circ$ the classical orbit needs $K_1(b/a)=1/(2\eta)=5$, so $b/a\approx0.19$, and its phase $2\eta K_0(b/a)$ is only about 0.36. The Born approximation, the Fourier transform of $V$ times $-\mu/2\pi$, now applies:

$$f_B=-\frac{2\mu Z}{q^2+1/a^2}.$$

At $q\simeq1/a$ its square is $(\mu Za^2)^2=31.25$ bohr$^2$/sr. The partial-wave sum gives 31.0 and the classical formula 107.3, too large by a factor of about 3.5.

At larger angles, $1/(ka)\ll\theta\ll1$, the screening drops out and the Born result becomes $(2\mu Z/k^2\theta^2)^2=Z^2/(E^2\theta^4)$. The classical deflection is then $\Theta\simeq Z/(Eb)$, so $b/(\theta|d\Theta/db|)=b^2/\theta^2=Z^2/(E^2\theta^4)$ as well. Here the two agree although no narrow strip exists: with $|d\Theta/db|=\theta/b$ and $k\theta b=2\eta$, its width is $\Delta b=b/\sqrt{2\eta}\simeq2.2\,b$. The agreement is a property of the Coulomb force and no sign that an orbit exists.

The role of energy follows from the same formulas. At fixed $b$ the edge phase is proportional to $\eta$, hence to $E^{-1/2}$: a faster ion has a shorter wavelength but also a smaller phase. The failure angle $1/(ks)$ still shrinks roughly as $E^{-1/2}$, since $s$ changes little as long as $\eta\gg1$. In this model, at about 1 keV, orbits give the differential cross section to about 0.1 percent at $0.8^\circ$ and better at the larger angles computed. Below about $0.3^\circ$ a wave calculation, such as the partial-wave sum, is needed, and up to about $0.5^\circ$ the interference with the far-side wave still causes errors of several percent. This angle should not be carried over to a real ion and atom: a slower decay of the screening makes $s$ longer and the failure angle $1/(ks)$ smaller. It also moves the edge out to several bohr, where the polarisation attraction, which does provide far-side orbits, and in a solid the neighbouring atoms take over, so the form of $\mathcal R$ found here belongs to the purely repulsive model. The remaining values are in the numerical output.

## Table of computed values

```
reduced mass mu = 10000 m_e = 5.486 u
relative energy E = 40.0 hartree = 1.088 keV
charge product Z = 100 (dimensionless)
screening length a = 0.250 bohr
wave number k = 894.43 1/bohr
wavelength = 0.00702 bohr
k a = 223.61 (dimensionless)
eta = mu Z / k = 1118.0 (dimensionless)
highest partial wave l = 4024 (dimensionless)
|2 delta| at l = 0: 969.2 rad
max |S_(l+1)/S_l - exp(i Theta)| = 1.9e-07 (dimensionless)
edge radius b* = 1.8732 bohr
edge decay length s = 0.2348 bohr
wave l = 1675 at edge: exact |2 delta| = 0.5602 rad
same wave: straight-line |2 delta| = 0.5613 rad
theta_d = 1/(k s) = 4.762e-03 rad = 0.2728 deg
Table: theta deg | X | b bohr | |2 delta| rad | strip width bohr
     0.0082 |     0.03 | 2.5632 |     0.030 | 1.3639
     0.0273 |     0.10 | 2.2779 |     0.101 | 0.7448
     0.0818 |     0.30 | 2.0192 |     0.302 | 0.4286
     0.2728 |     1.00 | 1.7375 |     0.999 | 0.2340
     0.8185 |     3.00 | 1.4819 |     2.980 | 0.1349
     5.0000 |    18.33 | 1.0583 |    18.316 | 0.0553
    30.0000 |   109.96 | 0.6050 |   119.184 | 0.0243
    90.0000 |   329.88 | 0.2719 |   408.447 | 0.0155
   150.0000 |   549.80 | 0.0820 |   759.764 | 0.0134
Table: theta deg | quantum, classical bohr^2/sr | ratio
     0.0082 | 2.7345e+06 | 2.9856e+07 | 0.0916
     0.0273 | 2.3252e+06 | 2.3735e+06 | 0.9796
     0.0818 | 4.9666e+05 | 2.3229e+05 | 2.1381
     0.2728 | 1.7572e+04 | 1.7867e+04 | 0.9835
     0.8185 | 1.6854e+03 | 1.6877e+03 | 0.9987
     5.0000 | 3.3157e+01 | 3.3160e+01 | 0.9999
    30.0000 | 6.3877e-01 | 6.3877e-01 | 1.0000
    90.0000 | 5.8652e-02 | 5.8652e-02 | 1.0000
   150.0000 | 2.6252e-02 | 2.6252e-02 | 1.0000
quantum cross section at 0 deg = 2.7783e+06 bohr^2/sr
envelope peak / predicted, X 0.45-0.85: 1.158
envelope peak / predicted, X 0.85-1.25: 1.179
total cross section, quantum = 21.742 bohr^2
2 pi b*^2 = 22.047 bohr^2
momentum transfer, quantum = 0.78507 bohr^2
momentum transfer, classical = 0.78507 bohr^2
share of total below theta_d = 56.4 percent
share of transfer below theta_d = 2.18e-03 percent
weak case: eta = 0.1, Z = 0.00894 (dimensionless)
weak case: theta = 1/(k a) = 0.2562 deg
weak case: quantum = 31.004 bohr^2/sr
weak case: Born = 31.250 bohr^2/sr
weak case: classical = 107.292 bohr^2/sr
weak case: quantum/classical = 0.289
```
